# Multilevel sample allocation for force-field, GGA and hybrid energy averages

**Q.** I want the thermal average of a hybrid-functional energy and can afford few hybrid calculations. You propose to mix in force-field and GGA energies. Why should cheaper levels not contaminate the answer?

**A.** Their contributions cancel in the mean. Let $E_0,E_1,E_2$ be the force-field, GGA and hybrid energies of a configuration, and let $\langle\cdot\rangle_0$ be the average over one distribution $p_0$, the Boltzmann distribution of the force field. Define
$$Y_0=E_0,\qquad Y_1=E_1-E_0,\qquad Y_2=E_2-E_1 .$$
Then $Y_0+Y_1+Y_2=E_2$ for each configuration, so $\langle E_2\rangle_0=\sum_l\langle Y_l\rangle_0$. Draw three mutually independent batches of $N_0,N_1,N_2$ independent configurations from $p_0$, let $\bar Y_l$ be the mean of $Y_l$ over batch $l$, and set $\hat Q=\sum_l\bar Y_l$. Each $\bar Y_l$ has expectation $\langle Y_l\rangle_0$, so $\hat Q$ is an unbiased estimate of $\langle E_2\rangle_0$ however poor $E_0$ and $E_1$ are. Independence removes the covariances within and between batches, which leaves
$$\mathrm{Var}\,\hat Q=\sum_l\frac{V_l}{N_l},\qquad K=\sum_lN_lC_l .$$
Here $V_l=\mathrm{Var}_0\,Y_l$ is the variance of the correction, not of $E_l$, and $C_l$ is the whole cost of one sample of $Y_l$. If $c_0$ pays for a draw and its force-field energy, and $c_1,c_2$ for one GGA and one hybrid energy, then $C_0=c_0$, $C_1=c_0+c_1$, $C_2=c_0+c_1+c_2$. The quality of the cheap levels enters through $V_1$ and $V_2$, and so sets the price. The error of the hybrid functional itself is untouched.

**Q.** Then how many samples does each level get for a target variance $\epsilon^2$?

**A.** Treat the $N_l$ as real and positive, with $V_l,C_l>0$, and make $K+\lambda\left(\sum_lV_l/N_l-\epsilon^2\right)$ stationary. The derivative with respect to $N_l$ is $C_l-\lambda V_l/N_l^2=0$, so $N_l=\sqrt{\lambda}\sqrt{V_l/C_l}$. In words, the variance removed per unit of extra cost, $V_l/(N_l^2C_l)=1/\lambda$, is the same on each level; otherwise moving effort from one level to another would pay. Inserting $N_l$ in the constraint gives $V_l/N_l=\sqrt{V_lC_l}/\sqrt\lambda$, hence $S/\sqrt\lambda=\epsilon^2$ with $S=\sum_l\sqrt{V_lC_l}$. Therefore
$$N_l=\frac{S}{\epsilon^2}\sqrt{\frac{V_l}{C_l}},\qquad K=\sum_l\frac{S}{\epsilon^2}\sqrt{V_lC_l}=\frac{S^2}{\epsilon^2}.$$
Level $l$ contributes $N_lC_l=f_lK$ and $V_l/N_l=f_l\epsilon^2$ with one and the same share $f_l=\sqrt{V_lC_l}/S$. With a single level this is $N=V/\epsilon^2$, and with equal costs $N_l\propto\sqrt{V_l}$.

**Q.** A stationary point is not yet a minimum.

**A.** The Cauchy–Schwarz inequality makes it the global one. Put $x_l=\sqrt{V_l/N_l}$ and $y_l=\sqrt{N_lC_l}$, so that $x_ly_l=\sqrt{V_lC_l}$ does not depend on $N_l$. Then
$$\Big(\sum_l\frac{V_l}{N_l}\Big)\Big(\sum_lN_lC_l\Big)=|x|^2|y|^2\ge(x\cdot y)^2=S^2 ,$$
with equality if and only if $x_l^2/y_l^2=V_l/(N_l^2C_l)$ is independent of $l$, which is the Lagrange condition. Since the bound is on the product, the same ratios minimise the variance at fixed budget. A direct numerical minimisation of the product, for the example below and eight random sets of $V$ and $C$, returns these $N_l$ to a relative $10^{-4}$ and this cost to a relative $10^{-8}$.

**Q.** Show me real energies.

**A.** Take the bond length $r$ of Li$_2$ with the classical distributions $p_l\propto r^2e^{-\beta E_l(r)}$, $\beta=1/kT$, at 500 K ($kT=43.09$ meV). The factor $r^2$ is the volume element of the relative coordinate, and hard walls at 2.0 and 4.0 Å, part of the definition, make $p_l$ normalisable. $E_1$ and $E_2$ are spin-restricted PBE and PBE0 in the def2-SVP basis, interpolated through ten Chebyshev nodes; at two other bond lengths the interpolants match direct calculations within 0.007 meV. $E_0=D(1-e^{-a(r-r_0)})^2$ is fitted to RHF/def2-SVP, with $D=1913$ meV, $a=0.6031$ Å$^{-1}$, $r_0=2.8533$ Å. Each energy is measured from its own minimum, which shifts means and leaves variances alone. The model omits nuclear quantum effects, basis-set completeness, spin-symmetry breaking and functional error. The digits below belong to def2-SVP and are not converged properties of Li$_2$. In def2-TZVP, with the Morse curve refitted, the PBE and PBE0 minima move from 2.784 and 2.787 Å to about 2.743 and 2.741 Å, $V_1$ from 195 to about 126 meV² and $V_2$ from 3.5 to about 6.6 meV². The two three-level gains found below move from 25.6 and 8.1 to about 25 and 9, the ensemble gap from 4.6 to 3.5 meV, and the force-field error from 0.16 to 0.19 meV. The costs $c=1,100,1000$ are round model values that stand for a large system; they are not timings of Li$_2$. Moments come from quadrature in $r$ and are listed in the numerical output below.

The means add as $23.139+3.666+1.058=27.863$ meV, or 2.688 kJ/mol. The variances are $V=1070,\ 195.4,\ 3.495$ meV² and $C=1,\ 101,\ 1101$, so
$$S=\sqrt{1070}+\sqrt{195.4\cdot101}+\sqrt{3.495\cdot1101}=32.7+140.5+62.0=235.2 .$$
For $\epsilon=1$ meV, $N_0=32.71\cdot235.2=7693$, $N_1=1.391\cdot235.2=327.2$, $N_2=0.05634\cdot235.2=13.25$, and $K=235.2^2=5.53\times10^4$. The shares are 0.14, 0.60, 0.26, so the GGA batch takes most of the budget. The hybrid alone costs $\mathrm{Var}(E_2)(c_0+c_2)/\epsilon^2=1417\cdot1001=1.42\times10^6$, which is 25.6 times more. Eight hundred simulated repeats of $\hat Q$ with $N=7694,328,14$ give a mean of 27.900 meV, about one standard error ($0.992/\sqrt{800}=0.035$ meV) from the quadrature value, and a spread of 1.011 meV against the predicted 0.992 meV. The mean was required to hold within four standard errors and the variance within $4\sqrt{2/800}=20\%$ of the prediction.

**Q.** The gain rests on $V_l$ falling quickly. Is that guaranteed?

**A.** No. A harmonic model shows what it depends on. Let $x=r-r_0$ be Gaussian with variance $\sigma^2$, let $E_l=\tfrac12k_l(r-r_l)^2$, and expand a correction as $Y=\text{const}+sx+\tfrac12\delta k\,x^2$. With $\langle x^3\rangle=0$ and $\mathrm{Var}\,x^2=3\sigma^4-\sigma^4=2\sigma^4$,
$$V=s^2\sigma^2+\tfrac12\,\delta k^2\sigma^4 .$$
For $E_0$ itself $s=0$ and $k_0\sigma^2=kT$, so $V_0=(kT)^2/2=928$ meV², against 1070 meV² for the full curve. For two curves of the same stiffness $k=k_0$ with minima $\Delta$ apart, $|s|=k\Delta$ and $V/V_0=2\Delta^2/\sigma^2$. The correction fluctuates more than the energy once $\Delta>\sigma/\sqrt2$, which a stiff bond or a low temperature can bring about.

Here $k_0=2Da^2=1391$ meV/Å². For $\sigma$ take the computed rms width of $p_0$, 0.185 Å, slightly above the harmonic value $\sqrt{kT/k_0}=0.176$ Å, and the PBE and PBE0 minima lie at 2.7840 and 2.7871 Å with $k=1349$ and 1407 meV/Å². For $Y_1$, $s=1349\cdot0.0693=93.5$ meV/Å gives $s^2\sigma^2\approx300$ meV² and the stiffness term is about 1 meV². For $Y_2$ the slope $1407.3\cdot0.0662-1349.3\cdot0.0693\approx-0.3$ meV/Å nearly vanishes, and $\delta k=58$ meV/Å² gives 2.0 meV². These estimates lie within a factor of two of 195 and 3.5 meV². Anharmonicity supplies the larger part of the difference and the factor $r^2$ in $p_0$ a smaller one: without that factor, quadrature over the actual curves gives 213 and 2.85 meV². The model says that $Y_1$ is mainly linear and $Y_2$ mainly quadratic, which the Hermite analysis further on confirms. The near-vanishing slope of $Y_2$ is particular to this basis: in def2-TZVP it is $1458\cdot0.0580-1385\cdot0.0556\approx7.5$ meV/Å.

**Q.** You cannot run 13.25 hybrid calculations.

**A.** Rounding up cannot raise any $V_l/N_l$, so the variance stays at or below $\epsilon^2$, and since $\lceil N_l\rceil<N_l+1$ it costs less than $\sum_lC_l$ extra. The best integer choice costs no less than the real optimum, being a feasible point of the real problem, and no more than the rounded one:
$$S^2/\epsilon^2\le K_{\rm int}\le K_{\rm up}<S^2/\epsilon^2+\textstyle\sum_lC_l .$$
An integer search gives $55330\le55339\le56236$, under the bound $55330+1203$. Rounding matters when the top level has about one sample. For $V=9,1,0.1$, $C=1,10,100$, $\epsilon^2=0.2$ one has $S=9.32$ and $N_2=1.47$, and the three costs are 434.7, 454 and 490, so rounding up costs 13% over the real optimum. If the formula gives $N_l<1$, the requirement $N_l\ge1$, needed for an unbiased $\hat Q$, overrides the scaling law on that level.

**Q.** The $V_l$ come from a small pilot run and will be wrong. How much is lost?

**A.** Suppose $V_le^{\delta_l}$ is used in place of $V_l$. Then $N_l=\kappa\,e^{\delta_l/2}\sqrt{V_l/C_l}$ for some $\kappa$, the true cost is $\kappa S\sum_lf_le^{\delta_l/2}$ and the true variance is $(S/\kappa)\sum_lf_le^{-\delta_l/2}$. Their product relative to $S^2$, symmetrised in the two summation indices, is
$$P=\sum_{l,m}f_lf_m\,e^{(\delta_l-\delta_m)/2}=\sum_{l,m}f_lf_m\cosh\frac{\delta_l-\delta_m}{2}.$$
With $\cosh u=1+u^2/2+O(u^4)$ and $\sum_{l,m}f_lf_m(\delta_l-\delta_m)^2=2\,\mathrm{Var}_f\delta$, where $\mathrm{Var}_f$ uses the weights $f_l$, this is $P=1+\tfrac14\mathrm{Var}_f\delta+O(\delta^4)$. For a bound, let $|\delta_l|\le\eta$, $y_l=e^{\delta_l/2}$ and $A=e^{\eta/2}$. Dividing $(A-y_l)(y_l-1/A)\ge0$ by $y_l$ gives $y_l+1/y_l\le A+1/A=2\cosh(\eta/2)$. Averaging with $f$, and using that a product of two positive numbers is at most the square of half their sum, yields $P\le\cosh^2(\eta/2)$, the Kantorovich inequality. The expansion was tested at $\delta=0.05\,(1,-1,0.5)$, to 1% of $P-1$, and the bound on 500 random sets with $\eta=1$. Doubling $V_2$ alone gives $P=1+2f_2(1-f_2)\left[\cosh(\tfrac12\ln2)-1\right]=1+2\cdot0.2637\cdot0.7363\cdot0.0607=1.024$, and errors up to a factor of two on all levels give at most 1.125.

$P$ measures efficiency, not the error bar. The pilot sets $\kappa=S\sum_lf_le^{\delta_l/2}/\epsilon^2$, so the variance reached is $\epsilon^2\sum_lf_le^{-\delta_l/2}/\sum_lf_le^{\delta_l/2}$. A common $\delta$ has $P=1$ and misses the target by the factor $e^{-\delta}$.

**Q.** Why keep the GGA at all? Force field plus hybrid is simpler.

**A.** The two-level scheme has $S'=\sqrt{V_0c_0}+\sqrt{V_{20}(c_0+c_2)}$ with $V_{20}=\mathrm{Var}_0(E_2-E_0)$. The first term is common to $S$ and $S'$, so for real $N_l$ the GGA pays if and only if
$$\sqrt{V_1(c_0+c_1)}+\sqrt{V_2(c_0+c_1+c_2)}<\sqrt{V_{20}(c_0+c_2)} .$$
Here $140.5+62.0=202.5$ stands against $\sqrt{207.9\cdot1001}=456.2$, and two levels cost $(32.7+456.2)^2=2.39\times10^5$, a gain of 5.9 over the hybrid alone in place of 25.6. The left side increases with $c_1$. At $c_1=c_2$ it exceeds $(\sqrt{V_1}+\sqrt{V_2})\sqrt{c_0+c_2}$, which is at least the right side because the standard deviation of $Y_1+Y_2$ is at most the sum of the two. A scheme that pays at small $c_1$ therefore has one break-even point below $c_2$. It lies at $c_1=732$, where $\sqrt{195.4\cdot732.8}+\sqrt{3.495\cdot1732.8}=378.4+77.8=456.2$; numerically minimised costs change order between 0.95 and 1.05 times this value. In the opposite limit, $S^2>V_2C_2$ and $c_0+c_2\le C_2$ bound the gain by $\mathrm{Var}(E_2)/V_2=1417/3.495\approx405$, approached as $c_0$ and $c_1$ go to zero.

**Q.** Independent batches waste work: the GGA energies of batch 2 could also serve batch 1.

**A.** Nest the batches, with $N_0\ge N_1\ge N_2$ and batch $m$ made of the first $N_m$ configurations. For $l<m$ the two batches share $N_m$ configurations, and different configurations are independent, so $\mathrm{Cov}(\bar Y_l,\bar Y_m)=N_m\mathrm{Cov}(Y_l,Y_m)/(N_lN_m)=\mathrm{Cov}(Y_l,Y_m)/N_l$. Collecting the terms with $1/N_l$,
$$\mathrm{Var}\,\hat Q=\sum_l\frac{W_l}{N_l},\qquad W_l=V_l+2\sum_{m>l}\mathrm{Cov}(Y_l,Y_m).$$
Let $T_l=\sum_{m>l}Y_m=E_2-E_l$. Since $\mathrm{Var}(Y_l+T_l)=V_l+2\,\mathrm{Cov}(Y_l,T_l)+\mathrm{Var}\,T_l$ and $Y_l+T_l=E_2-E_{l-1}$ (with $E_{-1}=0$), one has $W_l=\mathrm{Var}(E_2-E_{l-1})-\mathrm{Var}(E_2-E_l)$. The cost is $\sum_lN_lc_l$, because $E_l$ is evaluated $N_l$ times. The problem has the earlier form with $(W_l,c_l)$ for $(V_l,C_l)$, and the square-root law holds provided all $W_l>0$ and the resulting $N_l$ keep their order.

Here $W_0=1417-207.9=1209$, $W_1=207.9-3.5=204.4$, $W_2=3.495$ meV². For $N=40,20,10$, simulation gives a variance of 40.45 meV², within the required 5% of $\sum W/N=40.80$, whereas $\sum V/N=36.86$. The optimum is $N=8237,339,14$ at $(34.8+143.0+59.1)^2=5.61\times10^4$, which is 1.4% above the independent scheme. Reuse lowers the top term from 62.0 to 59.1, but the covariances are positive in this example and raise the other two terms by 2.1 and 2.5.

**Q.** My configurations come from a trajectory and are correlated.

**A.** For a stationary chain with autocovariance $\gamma_k$ of $Y$, the double sum in $\mathrm{Var}\,\bar Y$ has $N-k$ pairs at lag $k$ in each order, so $N\,\mathrm{Var}\,\bar Y=\gamma_0+2\sum_{k=1}^{N-1}(1-k/N)\gamma_k$, which tends to $gV$ for a chain long against its memory. With an independent, equilibrated chain per level, $V_l$ becomes $g_lV_l$. That $g$ depends on the level is seen in a solvable model: $z_{t+1}=\rho z_t+\sqrt{1-\rho^2}\,\xi_t$ with standard normal $\xi_t$ and $z_t$, and $r(z)$ the monotonic map that carries the normal distribution onto $p_0$. Points at lag $k$ are jointly normal with correlation $q=\rho^k$. The normalised Hermite polynomials are generated by $e^{tz-t^2/2}=\sum_nt^nh_n(z)/\sqrt{n!}$, and the Gaussian average
$$\big\langle e^{tz-t^2/2}e^{uz'-u^2/2}\big\rangle=e^{(t^2+u^2+2qtu)/2-t^2/2-u^2/2}=\sum_n\frac{(qtu)^n}{n!}$$
gives, on matching powers of $t$ and $u$, $\langle h_n(z)h_m(z')\rangle=\delta_{nm}q^n$, the content of Mehler's formula. For $Y=\sum_na_nh_n(z)$ this means $\gamma_k=\sum_{n\ge1}a_n^2s_n^k$ with $s_n=\rho^n$. The sums $\sum_{k=1}^{N-1}s^k=(s-s^N)/(1-s)$ and $\frac1N\sum_{k=1}^{N-1}ks^k=\frac{s(1-s^N)}{N(1-s)^2}-\frac{s^N}{1-s}$ have the difference $\frac{s}{1-s}-\frac{s(1-s^N)}{N(1-s)^2}$, so
$$N\,\mathrm{Var}\,\bar Y=\sum_{n\ge1}a_n^2\left[\frac{1+s_n}{1-s_n}-\frac{2s_n(1-s_n^N)}{N(1-s_n)^2}\right].$$
For $\rho=0.9$ the long-chain factor is 19 for $n=1$ and $1.81/0.19=9.53$ for $n=2$. $Y_0$ has 9.9% and 90.1% of its variance in these orders, so $g_0=0.099\cdot19+0.901\cdot9.53=10.5$; $Y_1$, with 91.1% and 8.6%, has $g_1=18.15$; $Y_2$, with 21% and 77%, has $g_2=11.45$. Chains of 500 steps give 10.2, 17.5, 11.2 against 10.35, 17.8, 11.3 from the finite-$N$ form, tested to 11%. Evaluating every step costs $8.36\times10^5$.

Evaluate instead every $m$-th step. Then $s_n=\rho^{nm}$, and with $c_0$ now the price of a step, $C_l(m)=mc_0+C_l-c_0$. Each term of $S$ depends on its own stride, so $g_l(m)C_l(m)$ is minimised level by level. On level 0 each order contributes $m\coth(m\theta)$ with $\theta=-\tfrac n2\ln\rho>0$, and $u\coth u$ increases because its derivative $(\sinh u\cosh u-u)/\sinh^2u$ is positive, so $m=1$. A scan gives strides 31 and 39 for the upper levels, with $g=1.073$ and 1.007; the stride formula itself was tested at $m=10$. Then $S=\sqrt{10.47\cdot1070}+\sqrt{1.073\cdot195.4\cdot131}+\sqrt{1.007\cdot3.495\cdot1139}=105.8+165.7+63.3$, $K=1.12\times10^5$ and $N\approx35400,424,19$. Correlation doubles the cost relative to independent draws, and skipping steps saves a factor of 7.5 relative to stride 1.

**Q.** The deepest doubt remains. You averaged $E_2$ over force-field configurations, and that is not the thermal energy of the hybrid.

**A.** It is not. With $\mu_l=\langle E_l\rangle_l$ taken over $p_l$, quadrature gives $\mu_2=23.299$ meV (2.248 kJ/mol), so $\langle E_2\rangle_0-\mu_2=4.6$ meV, more than four times $\epsilon$, and no allocation of $\hat Q$ reduces it. The harmonic model gives $\tfrac12k_2(r_0-r_2)^2+\tfrac12(k_2-k_0)\sigma^2=3.1+0.3$ meV for this gap, 1.2 meV short of the computed value. On the actual curves the displaced minimum accounts for practically all of it: moving $E_2$ rigidly so that its minimum lies at $r_0$ leaves a gap of 0.01 meV.

To reach $\mu_2$, telescope the averages, $\mu_2=\mu_0+(\mu_1-\mu_0)+(\mu_2-\mu_1)$, and estimate each bracket on one batch from $p_0$ by reweighting. Let $w_l=p_l/p_0\propto e^{-\beta(E_l-E_0)}$, with $\langle w_l\rangle_0=1$, and $\hat\mu_l=\overline{w_lE_l}/\bar w_l$, in which the unknown normalisation cancels. Define $\psi_l=w_l(E_l-\mu_l)$, which has $\langle\psi_l\rangle_0=\langle E_l-\mu_l\rangle_l=0$. Subtracting $\mu_l=\mu_l\bar w_l/\bar w_l$ gives $\hat\mu_l-\mu_l=\bar\psi_l/\bar w_l$. With $\bar w_l=1+\omega$, where $\omega$ and $\bar\psi_l$ are of order $N^{-1/2}$ if their variances are finite,
$$\hat\mu_l-\mu_l=\bar\psi_l-\bar\psi_l\,\omega+\dots$$
The first term has zero mean and sets the leading variance, so a bracket has variance $V_l^B/N_l$ with $V_l^B=\mathrm{Var}_0(\psi_l-\psi_{l-1})$ and $V_0^B=V_0$, since $w_0=1$. The second term has mean $-\mathrm{Cov}(\psi_l,w_l)/N=-b_l/N$ with $b_l=\langle w_l^2(E_l-\mu_l)\rangle_0$ and $b_0=0$. Costs are unchanged, so the law holds with $V_l^B$ to leading order in $1/N_l$. The total bias $-b_1/N_1-(b_2-b_1)/N_2$ scales as $\epsilon^2$ and falls below $\epsilon$ as the target tightens. The expansion fails if $\langle w_l^2(E_l-\mu_l)^2\rangle_0$ or $\langle w_l^2\rangle_0$ diverges, and it is unreliable when a batch is too small to visit the regions that carry these averages. Here the walls keep the weights bounded and $\mathrm{Var}\,w=0.16$ and 0.15.

The variances are $V^B=1070,\ 470.3,\ 20.73$ meV², reproduced at $N=200$ as 1068, 461, 21.0 (tested to 12%), and the simulated bias of $\hat\mu_2$ is $-0.0037$ meV, with a statistical error of about 0.0007 meV from $10^4$ repeats once the zero-mean term $\bar\psi_2$, built from the quadrature values, is subtracted from each repeat (without that step the error is $\sqrt{1309/200}/100\approx0.026$ meV and hides the bias), against $-0.7643/200=-0.0038$ meV. Now $S=32.7+217.9+151.1=401.7$, $K=1.61\times10^5$ and $N=13139,867,56$, with bias $-2.291/867+1.527/56=0.025$ meV. Reweighting from the hybrid alone costs $1309\cdot1001=1.31\times10^6$ and two levels cost $4.54\times10^5$, so the three-level gain falls to 8.1. Eight hundred repeats give 23.315 meV with a spread of 0.983 meV against the predicted 0.997 meV, under the same criteria as before.

**Q.** Why does reweighting inflate $V_1$ by 2.4 and $V_2$ by 5.9?

**A.** A correction now moves the weight as well as the energy. Take a lower level $E$ with mean $\mu$ that is itself the sampled one, a small correction $Y$ and $y=Y-\langle Y\rangle$. To first order $w=1-\beta y$, and the change of $\psi$ is $y\,[1-\beta(E-\mu)]$ plus a constant, which does not affect the variance. In a harmonic well, with $t=x/\sigma$, $\beta(E-\mu)=(t^2-1)/2$ and the bracket is $(3-t^2)/2$. Use $H_2=t^2-1$, $H_3=t^3-3t$, $H_4=t^4-6t^2+3$, which are $\sqrt{n!}\,h_n$ and so are uncorrelated with variances 2, 6, 24. For $y=t$ the product is $-H_3/2$, of variance $6/4$, a factor 1.5. For $y=H_2$ it is $(-t^4+4t^2-3)/2=-H_4/2-H_2-1$, of variance $6+2=8$, a factor 4. A quadratic correction is thus inflated more than a linear one, in the order seen. The factors computed in def2-SVP are larger than 1.5 and 4, for different reasons (in def2-TZVP they are about 2.3 and 3.9). For $Y_1$ the first-order expression, averaged over the actual curves, gives only 1.26, so the rise to 2.4 comes from the finite size of the weight changes. For $Y_2$, with $E_1$ as the sampled level, the first-order expression already gives 6.6 and the full one 5.1; sampling from $p_0$ instead makes it 5.9.

**Q.** One number looks odd: $\mu_0=23.139$ meV is already close to $\mu_2$.

**A.** The three values 23.139, 23.526 and 23.299 meV lie within 0.4 meV. In a one-dimensional harmonic well $\langle E\rangle=\tfrac12k\sigma^2=kT/2=21.5$ meV whatever $k$ and the position of the minimum, so the levels can differ in $\mu_l$ through anharmonicity, the $r^2$ factor and the walls alone. For this observable at $\epsilon=1$ meV the force field in its own ensemble, 1070 independent samples at cost 1070, has a systematic error of 0.16 meV relative to $\mu_2$. That value is known here from quadrature. The budget of $1.61\times10^5$ fixes $\mu_2$ only to about 1 meV, so it can show that the error is not much larger than $\epsilon$, but it cannot resolve 0.16 meV. The allocation law prices a statistical error bar on a chosen target, with every correction estimated; whether a correction may be dropped depends on its mean, which does not appear in $\sqrt{V_l/C_l}$.

## Numbers as computed

```
T = 500 K, kT = 43.087 meV, r in [2.0, 4.0] A, eps = 1.0 meV
max off-node interpolation error = 0.0066 meV
Morse fit to RHF: D = 1912.8 meV, a = 0.6031 1/A, r0 = 2.8533 A
Morse fit rms residual = 1.08 meV
PBE: re = 2.7840 A, Emin = -14.940350 Ha, k = 1349.3 meV/A^2
PBE0: re = 2.7871 A, Emin = -14.949972 Ha, k = 1407.3 meV/A^2
model costs c = 1 100 1000 ; C = 1 101 1101 (cost units)
rms width of r in p0 = 0.1851 A
<Y_l>_0 = 23.139 3.666 1.058 meV
<E2>_0 = 27.863 meV = 2.6884 kJ/mol
V_l = 1070 195.4 3.495 meV^2; Var(E2-E0) = 207.9, Var(E2) = 1417 meV^2
sqrt(V C) = 32.71 140.5 62.04 ; S = 235.22 meV cost^1/2
N_l real = 7693.02 327.18 13.25 ; rounded up = 7694 328 14
shares f_l = 0.1390 0.5972 0.2637
cost: real optimum, integer optimum, rounded up = 55330 55339 56236
toy V=9,1,0.1 C=1,10,100 eps^2=0.2: same three = 434.7 454.0 490.0
cost 1, 2, 3 levels = 1418458 239062 55330; gains K1/K2, K1/K3 = 5.93 25.64
break-even GGA cost c1 = 731.8 cost units
penalty, V2 overrated x2 = 1.0236; bound for factor 2 = 1.1250
800 replicas: mean = 27.900 meV, sd = 1.011, predicted sd = 0.992 meV
nested W_l = 1209 204.4 3.495 meV^2
nested N=40,20,10: var MC = 40.45, sum W/N = 40.80, sum V/N = 36.86 meV^2
nested optimum N = 8236.8 338.7 14.0 ; cost = 56112
rho = 0.9, stride 1: g MC = 10.23 17.5 11.19 ; finite-N formula = 10.35 17.82 11.31
rho = 0.9, stride 10: g MC = 1.331 1.946 1.421 ; finite-N formula = 1.347 1.969 1.428
fraction of V in Hermite order 1 = 0.099 0.911 0.210 ; order 2 = 0.901 0.086 0.768
long-chain g, stride 1 = 10.47 18.15 11.45 ; cost = 835866
best strides = 1 31 39 ; g = 10.47 1.073 1.007 ; C = 1 131 1139
N with best strides = 35427.2 423.5 18.6 ; cost = 112112
mu_l = 23.139 23.526 23.299 meV; mu2 = 2.2480 kJ/mol
<E2>_0 - mu2 = 4.565 meV
Var w1, w2 = 0.162 0.1494 ; b1, b2 = 2.291 0.7643 meV
reweighted V^B = 1070 470.3 20.73 ; MC at N=200 = 1068 460.7 21.03 meV^2
bias of mu2 at N=200: MC = -0.0037, -b2/N = -0.0038 meV
reweighted N = 13139 867 56 ; predicted bias = 0.0246 meV
Var psi2 = 1309, Var(psi2-psi0) = 410.4 meV^2
reweighted cost 1, 2, 3 levels = 1310762 453822 161391; gain K1/K3 = 8.12
800 replicas: mean = 23.315 meV, sd = 0.983, predicted sd = 0.997 meV
```
